# First-nucleation time in a nanometre-sized phase-change cell: a numerical check

```python
"""
Result under test: in a cube of edge L with steady, uniform, independent
nucleation at rate J per volume, the mean first-nucleation time is 1/(J L^3).
For J = 1e26 m^-3 s^-1 and L = 10 nm this is 10 ms.

Symbols: S survival probability; W(n) energy of an n-atom crystalline cluster;
drive = energy gained per crystallized atom; gamma = interface energy;
lag = delay before the nucleation flux becomes steady.
Cluster-model units: nm, eV, s. Its parameters are rough, round values in the
regime of a nucleation-dominated chalcogenide phase-change cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)

# ---------- given data and derived result ----------
J = 1e26                       # m^-3 s^-1
edge = 10.0                    # nm
volume = (edge * 1e-9) ** 3    # m^3
event_rate = J * volume        # s^-1
mean_time = 1 / event_rate     # s

# ---------- survival from independent subcells and short steps ----------
step = 1e-5                    # s
sub_edge = 2.0                 # nm
p_event = J * (sub_edge * 1e-9) ** 3 * step


def random_first_times(cube_edge, cubes):
    """First event among all subcells, from independent yes/no trials."""
    subcells = round((cube_edge / sub_edge) ** 3)
    trials = rng.geometric(p_event, size=(cubes, subcells))
    return trials.min(axis=1) * step


subcell_count = round((edge / sub_edge) ** 3)
step_index = np.arange(40000)
mean_from_sum = step * np.sum((1 - p_event) ** (subcell_count * step_index))
assert abs(mean_from_sum / mean_time - 1) < 2e-3   # finite time step

median_time = np.log(2) * mean_time
tenth_time = -np.log(0.9) * mean_time
ppm_time = -np.log1p(-1e-6) * mean_time
sample = random_first_times(edge, 20000)
# tolerances are at least four standard errors of the random sample
assert abs(sample.mean() / mean_time - 1) < 0.03
assert abs(sample.std() / mean_time - 1) < 0.045
assert abs(np.median(sample) / median_time - 1) < 0.045
assert abs(np.quantile(sample, 0.1) / tenth_time - 1) < 0.10
survive_mean = np.exp(-1.0)
assert abs(np.mean(sample > mean_time) - survive_mean) < 0.015
large_sample = random_first_times(2 * edge, 5000)
mean_large = mean_time / 8
assert abs(large_sample.mean() / mean_large - 1) < 0.06

# ---------- cluster model ----------
T = 450.0                                        # K
k_B = const.k / const.e                          # eV/K
kT = k_B * T
gamma_SI = 0.07                                  # J/m^2
gamma = gamma_SI / const.e * 1e-18               # eV/nm^2
atom_volume = 0.03                               # nm^3
drive_base = 0.04                                # eV per atom
drive_high = 0.06                                # eV per atom
surface = gamma * (36 * np.pi) ** (1 / 3) * atom_volume ** (2 / 3)


def energy(n, drive):
    return surface * n ** (2 / 3) - drive * n


def gain(n, drive):
    """Atoms gained per unit time, for unit atomic jump rate."""
    change = energy(n + 1, drive) - energy(n, drive)
    return 4 * n ** (2 / 3) * np.exp(-change / (2 * kT))


def loss(n, drive):
    """Atoms lost per unit time, fixed by detailed balance."""
    change = energy(n, drive) - energy(n - 1, drive)
    return gain(n - 1, drive) * np.exp(change / kT)


def solve_clusters(drive):
    """Time-dependent nucleation starting without clusters."""
    n_crit = (2 * surface / (3 * drive)) ** 3
    barrier = energy(n_crit, drive)
    last = int(n_crit) + 1
    while energy(float(last), drive) > barrier - 8 * kT:
        last += 1
    n = np.arange(1, last + 1, dtype=float)
    up, down = gain(n, drive), loss(n[1:], drive)
    equilibrium = np.exp(-energy(n, drive) / kT) / atom_volume
    # unknowns: populations of sizes 2..last divided by equilibrium ones
    Q = (np.diag(-(up[1:] + down)) + np.diag(up[1:-1], 1)
         + np.diag(down[1:], -1))
    source = np.zeros(last - 1)
    source[0] = down[0]
    steady = np.linalg.solve(-Q, source)
    exit_factor = up[-1] * equilibrium[-1]
    unit_flux = exit_factor * steady[-1]
    jump_rate = J * 1e-27 / unit_flux            # s^-1, reproduces J
    lag = (exit_factor * np.linalg.solve(-Q, steady)[-1]
           / unit_flux / jump_rate)
    root = np.sqrt(equilibrium[1:])
    symmetric = root[:, None] * Q / root[None, :]
    values, vectors = np.linalg.eigh((symmetric + symmetric.T) / 2)
    weights = (up[-1] * root[-1] * vectors[-1]
               * (vectors.T @ (root * steady)) / unit_flux)
    decay = -values * jump_rate

    def expected_nuclei(t):
        t = np.atleast_1d(t)
        missing = -np.expm1(-np.outer(t, decay)) @ (weights / decay)
        return event_rate * (t - missing)

    times = np.geomspace(1e-9, 100.0, 8000)
    survival = np.exp(-expected_nuclei(times))
    first_mean = times[0] + np.sum(
        (survival[1:] + survival[:-1]) / 2 * np.diff(times))
    return dict(n_crit=n_crit, barrier=barrier, last=last, lag=lag,
                unit_flux=unit_flux, jump_rate=jump_rate,
                first_mean=first_mean, expected=expected_nuclei)


base = solve_clusters(drive_base)
high = solve_clusters(drive_high)
n_crit, barrier = base["n_crit"], base["barrier"]
jump_rate, lag = base["jump_rate"], base["lag"]

# steady flux: linear algebra against the barrier formula
zeldovich = np.sqrt(barrier / (3 * np.pi * kT * n_crit ** 2))
formula_flux = (4 * n_crit ** (2 / 3) * zeldovich
                * np.exp(-barrier / kT) / atom_volume)
flux_ratio = formula_flux / base["unit_flux"]
assert abs(flux_ratio - 1) < 0.10    # parabolic approximation at the barrier

# short lag adds to the mean; a low barrier breaks the steady formula
assert abs(base["first_mean"] - mean_time - lag) < 0.05 * lag
assert lag < 0.01 * mean_time
assert high["first_mean"] > 2 * mean_time
ppm_with_lag = brentq(
    lambda t: base["expected"](t)[0] + np.log1p(-1e-6), 1e-9, 1e-2)
assert ppm_with_lag > 10 * ppm_time

# ---------- growth after nucleation ----------
diagonal = np.sqrt(3) * edge
n_full = int(4 * np.pi * diagonal ** 3 / (3 * atom_volume))
sizes = np.arange(base["last"], n_full, dtype=float)
net_gain = jump_rate * (gain(sizes, drive_base) - loss(sizes, drive_base))
growth_time = np.sum(1 / net_gain)
shape = (4 * np.pi / (3 * atom_volume)) ** (2 / 3) / (4 * np.pi)
speed = (atom_volume * shape * 4 * jump_rate
         * 2 * np.sinh(drive_base / (2 * kT)))   # nm/s, flat front
n_big = 1e9
r_big = (3 * n_big * atom_volume / (4 * np.pi)) ** (1 / 3)
speed_big = (jump_rate * (gain(n_big, drive_base) - loss(n_big, drive_base))
             * atom_volume / (4 * np.pi * r_big ** 2))
assert abs(speed_big / speed - 1) < 0.01         # remaining curvature
assert diagonal / speed < growth_time < 1.5 * diagonal / speed
speed_limit = diagonal / mean_time               # nm/s

# ---------- non-wetting walls: nucleus must fit inside ----------
r_crit = 2 * gamma * atom_volume / drive_base
r_from_n = (3 * n_crit * atom_volume / (4 * np.pi)) ** (1 / 3)
assert abs(r_crit / r_from_n - 1) < 1e-10
free_fraction = (1 - 2 * r_crit / edge) ** 3
centres = rng.random((400000, 3)) * edge
wall_distance = np.minimum(centres, edge - centres).min(axis=1)
assert abs(np.mean(wall_distance > r_crit) - free_fraction) < 0.005
mean_excluded = mean_time / free_fraction

# ---------- partly wetting walls: lower barrier ----------
# Only the six faces are added to the bulk rate of the full cube volume.
# Cube edges and corners, and the room a bulk nucleus needs, are left out.
# With them the mean is about 0.9 ms at 120 deg and 11 ms at 150 deg.


def wall_factor(angle_deg):
    c = np.cos(np.radians(angle_deg))
    return (2 + c) * (1 - c) ** 2 / 4


def cap_barrier(angle_deg):
    """Largest energy of a spherical cap on a wall, found numerically."""
    c = np.cos(np.radians(angle_deg))

    def cap_energy(r):
        cap_volume = quad(lambda z: np.pi * (r * r - z * z), r * c, r)[0]
        cap_area = 2 * np.pi * r * r * (1 - c)
        base_area = np.pi * r * r * (1 - c * c)
        return (gamma * (cap_area - c * base_area)
                - drive_base * cap_volume / atom_volume)

    found = minimize_scalar(lambda r: -cap_energy(r), bounds=(0.05, 1.2),
                            method="bounded", options={"xatol": 1e-8})
    return -found.fun


spacing = atom_volume ** (1 / 3)
wall = {}
for angle in (120, 150):
    factor = wall_factor(angle)
    assert abs(cap_barrier(angle) / (factor * barrier) - 1) < 1e-6
    ratio = 6 * spacing / edge * np.exp((1 - factor) * barrier / kT)
    wall[angle] = (factor, ratio, mean_time / (1 + ratio))

# ---------- temperature error ----------
activation = 2.5                                 # eV
T_hot = T + 10
heat_factor = np.exp(activation / k_B * (1 / T - 1 / T_hot))
log_factor = quad(lambda x: activation / (k_B * x * x), T, T_hot)[0]
assert abs(np.log(heat_factor) - log_factor) < 1e-9

# ---------- printed numbers ----------
print(f"nucleation rate J = {J:.1e} m^-3 s^-1")
print(f"cube edge = {edge:.0f} nm")
print(f"cube volume = {volume:.2e} m^3")
print(f"event rate J V = {event_rate:.1f} s^-1")
print(f"mean first-nucleation time = {mean_time:.4f} s"
      f" = {mean_time*1e3:.2f} ms")
print(f"mean from explicit survival sum = {mean_from_sum*1e3:.3f} ms")
print(f"mean from random trials = {sample.mean()*1e3:.2f} ms")
print(f"standard deviation from random trials = {sample.std()*1e3:.2f} ms")
print(f"median time = {median_time*1e3:.2f} ms")
print(f"time for 10 percent nucleated = {tenth_time*1e3:.2f} ms")
print(f"fraction without nucleus at the mean time = {survive_mean:.3f}")
print(f"mean for doubled edge = {mean_large*1e3:.2f} ms")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"interface energy = {gamma_SI:.2f} J/m^2")
print(f"atomic volume = {atom_volume:.2f} nm^3")
print(f"driving energy = {drive_base:.2f} eV per atom")
print(f"surface coefficient a = {surface:.4f} eV")
print(f"critical size = {n_crit:.1f} atoms, radius = {r_crit:.3f} nm")
print(f"barrier = {barrier:.3f} eV, barrier/kT = {barrier/kT:.1f}")
print(f"Zeldovich factor = {zeldovich:.4f}")
print(f"barrier-formula flux / cluster-solution flux = {flux_ratio:.3f}")
print(f"atomic jump rate set by J = {jump_rate:.2e} s^-1")
print(f"size counted as nucleated, base case = {base['last']} atoms")
print(f"lag = {lag*1e3:.4f} ms")
print(f"mean first time with lag = {base['first_mean']*1e3:.3f} ms")
print(f"1 ppm nucleated, steady formula = {ppm_time*1e3:.2e} ms")
print(f"1 ppm nucleated, with lag = {ppm_with_lag*1e3:.2e} ms")
print(f"low-barrier case: driving energy = {drive_high:.2f} eV per atom")
print(f"low-barrier case: barrier/kT = {high['barrier']/kT:.1f}")
print(f"low-barrier case, smaller counted size: lag = {high['lag']*1e3:.1f} ms")
print(f"low-barrier case, smaller counted size: mean first time = {high['first_mean']*1e3:.1f} ms")
print(f"model flat-front growth speed = {speed:.2e} nm/s")
print(f"time to fill cube from a corner = {growth_time*1e3:.4f} ms")
print(f"constant growth speed filling cube in the mean time = {speed_limit:.0f} nm/s")
print(f"non-wetting walls: usable volume fraction = {free_fraction:.3f}")
print(f"non-wetting walls: mean time = {mean_excluded*1e3:.1f} ms")
print(f"atomic spacing d = {spacing:.3f} nm")
for angle, (factor, ratio, wall_mean) in wall.items():
    print(f"contact angle {angle} deg: barrier factor = {factor:.3f}")
    print(f"contact angle {angle} deg: faces/full-volume bulk rate = {ratio:.2f}")
    print(f"contact angle {angle} deg: mean time from faces and full-volume bulk only = {wall_mean*1e3:.2f} ms")
print(f"local activation energy = {activation:.1f} eV")
print(f"rate factor for heating to {T_hot:.0f} K = {heat_factor:.2f}")
print(f"mean time at {T_hot:.0f} K = {mean_time/heat_factor*1e3:.2f} ms")
print("all tests passed")
```

Printed output:

```
nucleation rate J = 1.0e+26 m^-3 s^-1
cube edge = 10 nm
cube volume = 1.00e-24 m^3
event rate J V = 100.0 s^-1
mean first-nucleation time = 0.0100 s = 10.00 ms
mean from explicit survival sum = 10.005 ms
mean from random trials = 9.88 ms
standard deviation from random trials = 9.83 ms
median time = 6.93 ms
time for 10 percent nucleated = 1.05 ms
fraction without nucleus at the mean time = 0.368
mean for doubled edge = 1.25 ms
temperature = 450 K, kT = 0.0388 eV
interface energy = 0.07 J/m^2
atomic volume = 0.03 nm^3
driving energy = 0.04 eV per atom
surface coefficient a = 0.2040 eV
critical size = 39.3 atoms, radius = 0.655 nm
barrier = 0.786 eV, barrier/kT = 20.3
Zeldovich factor = 0.0373
barrier-formula flux / cluster-solution flux = 1.015
atomic jump rate set by J = 1.12e+06 s^-1
size counted as nucleated, base case = 93 atoms
lag = 0.0079 ms
mean first time with lag = 10.008 ms
1 ppm nucleated, steady formula = 1.00e-05 ms
1 ppm nucleated, with lag = 4.06e-03 ms
low-barrier case: driving energy = 0.06 eV per atom
low-barrier case: barrier/kT = 9.0
low-barrier case, smaller counted size: lag = 241.4 ms
low-barrier case, smaller counted size: mean first time = 171.9 ms
model flat-front growth speed = 3.11e+05 nm/s
time to fill cube from a corner = 0.0627 ms
constant growth speed filling cube in the mean time = 1732 nm/s
non-wetting walls: usable volume fraction = 0.656
non-wetting walls: mean time = 15.2 ms
atomic spacing d = 0.311 nm
contact angle 120 deg: barrier factor = 0.844
contact angle 120 deg: faces/full-volume bulk rate = 4.43
contact angle 120 deg: mean time from faces and full-volume bulk only = 1.84 ms
contact angle 150 deg: barrier factor = 0.987
contact angle 150 deg: faces/full-volume bulk rate = 0.24
contact angle 150 deg: mean time from faces and full-volume bulk only = 8.05 ms
local activation energy = 2.5 eV
rate factor for heating to 460 K = 4.06
mean time at 460 K = 2.46 ms
all tests passed
```
